Four-zone lamp heating: the best correction of a thickness bowl

Problem and conventions

A model silicon epitaxy reactor deposits a layer of target thickness D = 4000 nm on a wafer of radius R = 150 mm. With all lamp zones at the same setting, the layer is on target at the centre and too thick by a = 80 nm at the edge. In between, the error is a parabola:

e(r) = a (r/R)², with e = thickness minus target and a > 0.

Four concentric lamp zones are available: a central disc and three rings. They are ideal by assumption. Zone j removes a uniform thickness cⱼ between the radii rⱼ₋₁ and rⱼ and nothing elsewhere, and the four values can be chosen independently. A negative cⱼ adds thickness. The zone edges are free too, with r₀ = 0 and r₄ = R.

The residual in zone j is e(r) − cⱼ. Its size Q is the area-weighted rms about the target:

Q² = (1/πR²) ∫ (residual)² 2πr dr, from 0 to R.

The original standard deviation σ is the area-weighted rms of e about its own area mean. The mean is a/2 and σ = a/√12 = 23.1 nm.

Question: what is the smallest Q that four zones can reach, and does it meet a limit of 6 nm?


WRONG ATTEMPT (its answer is false; do not use its zone values)

W1. Put the edges at rⱼ = R √(j/4), so that each zone covers a quarter of the wafer. The edges lie at 75.0, 106.1, 129.9 and 150.0 mm.

W2. The best constant for a zone is the error at the middle of the zone. The middle is at r = (rⱼ₋₁ + rⱼ)/2, so

cⱼ = a mⱼ², with mⱼ = (rⱼ₋₁ + rⱼ)/(2R).

W3. This gives c₁ = 5 nm, c₂ = 29.1 nm, c₃ = 49.5 nm and c₄ = 69.6 nm.

W4. With x = r/R and xⱼ = rⱼ/R, the mean square residual is

Q² = a² Σⱼ ∫ (x² − mⱼ²)² 2x dx, from xⱼ₋₁ to xⱼ
   = (a²/3) Σⱼ [(xⱼ² − mⱼ²)³ − (xⱼ₋₁² − mⱼ²)³].

W5. The sum gives Q = 6.31 nm, or 0.273 σ. Claimed answer: this is the smallest residual that four zones can reach. The limit of 6 nm is out of reach, and the reactor needs a fifth zone, for which the same recipe gives 4.97 nm.


The symptom

Two checks expose the claim before any new derivation.

Check 1: one zone. Apply the recipe to a single zone covering the whole wafer. The middle is at R/2, so c = a/4. The mean square residual is then

∫ (a s − a/4)² ds from 0 to 1 = 7a²/48 = (7/4) σ², where s = (r/R)².

The rms is (√7/2) σ, which is larger than σ. Yet removing the uniform thickness a/2 leaves exactly σ, by the definition of σ. The recipe therefore misses the minimum in the simplest case.

Check 2: the mean of the residual. With the four values of W3, the area mean of the residual is 1.68 nm, not zero. Raise all four cⱼ by this amount, which independent zones can do. The mean square falls by the square of the mean, and Q drops from 6.31 to 6.09 nm. A value that a common shift can lower is no minimum.


The faulty line

The fault is in W2. The constant that minimises a mean square is the mean of the function, taken with the same weight as the mean square. Here the weight is area, so cⱼ must be the area average of e over the zone. W2 takes the value of e at the midpoint in r instead.

The two differ for every zone. The area average of r² between rⱼ₋₁ and rⱼ is (rⱼ₋₁² + rⱼ²)/2, and

(rⱼ₋₁² + rⱼ²)/2 − [(rⱼ₋₁ + rⱼ)/2]² = (rⱼ − rⱼ₋₁)²/4.

The right side is positive. For this bowl the midpoint value is thus too small in every zone, by a (rⱼ − rⱼ₋₁)²/(4R²). All four errors have the same sign, which is why the residual in Check 2 has a positive mean.

W1 is sound, as the next section proves. W4 correctly evaluates the residual left by the wrong zone values.


The mended derivation

It is done for N zones, since four is no special case.

M1. Use area as the coordinate. Let s = (r/R)². Then 2πr dr/(πR²) = ds, so equal steps in s are equal areas. The error becomes linear, e = a s, and

Q² = Σⱼ ∫ (a s − cⱼ)² ds, from sⱼ₋₁ to sⱼ.

M2. Choose the zone values for fixed edges. Let wⱼ = sⱼ − sⱼ₋₁ be the area fraction of zone j and s̄ⱼ = (sⱼ₋₁ + sⱼ)/2 its midpoint in s. Splitting a s − cⱼ into a(s − s̄ⱼ) and (a s̄ⱼ − cⱼ), the cross term integrates to zero, and

∫ (a s − cⱼ)² ds = a² wⱼ³/12 + wⱼ (a s̄ⱼ − cⱼ)².

The last term vanishes for

cⱼ = a s̄ⱼ = a (rⱼ₋₁² + rⱼ²)/(2R²),

which is the area average of e over the zone. Any other value adds to Q².

M3. Choose the edges. What remains is

Q² = (a²/12) Σⱼ wⱼ³, with wⱼ ≥ 0 and Σⱼ wⱼ = 1.

For each zone the following identity holds:

wⱼ³ − 1/N³ − (3/N²)(wⱼ − 1/N) = (wⱼ − 1/N)² (wⱼ + 2/N) ≥ 0.

Sum it over the N zones. The terms linear in wⱼ − 1/N cancel, because the wⱼ add up to 1. Hence

Σⱼ wⱼ³ ≥ 1/N²,

with equality if and only if every wⱼ = 1/N. The optimal zones have equal area, so sⱼ = j/N.

M4. Result:

Q_min = a/(N√12) = σ/N, with edges rⱼ = R √(j/N) and values cⱼ = a (2j − 1)/(2N).

The premises are a purely parabolic error, area weighting, and independent zones that act uniformly inside sharp edges. A constant added to e changes nothing in Q_min, because every cⱼ can absorb it.

For four zones, Q_min = σ/4 = 5.77 nm. The limit of 6 nm is met, and no fifth zone is needed.


Size of the error in the four-zone reactor

Thickness to remove in each zone, in nm:

Zone | midpoint in r (wrong) | area average (right) | shortfall
1 | 5.00 | 10.00 | 5.00
2 | 29.14 | 30.00 | 0.86
3 | 49.49 | 50.00 | 0.51
4 | 69.64 | 70.00 | 0.36

The central disc suffers most. Equal-area zones become narrower in r towards the edge, and the shortfall goes with the square of the width. In the disc, the midpoint value is half the correct one: a/(4N) instead of a/(2N).

To find the effect on Q, insert the shortfalls into the last term of M2. With equal-area edges this gives

Q² (midpoint) = (σ²/N²) [1 + 3S/(4N)], with S = Σⱼ (√j − √(j−1))⁴, j from 1 to N.

For N = 4, S = 1.045. The midpoint values raise Q from 5.77 to 6.31 nm, an excess of 9.36 %. Of the added mean square, 95.7 % comes from the central disc.

The relative excess shrinks as zones are added. Since √j − √(j−1) = 1/(√j + √(j−1)), the terms of S fall towards zero with growing j. Their mean S/N therefore falls towards zero as well.

The common shift of Check 2 repairs part of the damage. It leaves Q = 6.09 nm, still above the limit, because the four shortfalls are unequal. Each zone needs its own correction.


From thickness to lamp settings

Take a deposition temperature T = 1350 K and a growth rate proportional to exp(−E/kT), with an assumed activation energy E = 0.3 eV. At fixed deposition time, the relative change of thickness per change of temperature is E/(kT²). To first order in cⱼ/D, removing cⱼ requires the temperature offset

ΔTⱼ = −(kT²/E)(cⱼ/D).

The model reactor then needs these offsets from T, in K:

Zone | from midpoint in r (wrong) | from area average (right)
1 | -0.65 | -1.31
2 | -3.81 | -3.93
3 | -6.48 | -6.54
4 | -9.11 | -9.16

With the wrong values, the central disc stays 0.65 K too hot.


Reading the right value from a radial scan

For this parabolic error, the area average can be read at a single radius. It is the midpoint in s, not in r:

r*ⱼ = √[(rⱼ₋₁² + rⱼ²)/2].

For the central disc this is R/√8 = 53.0 mm, whereas the midpoint in r lies at 37.5 mm. For an error of another shape, compute the area average itself:

cⱼ = 2/(rⱼ² − rⱼ₋₁²) ∫ e(r) r dr, from rⱼ₋₁ to rⱼ.

Then check that the area mean of the residual is zero in each zone. The values of W3 fail this test in all four.